**Boron acceptor resonance in silicon under random strain and load**

The program treats the J = 3/2 quartet with Zeeman energy Z, random strain energies of standard deviation σ in each of five components, and a load energy q along [001]. It asserts, by exact diagonalization, that strain splits the quartet linearly into two doublets, and that the weak-strain line shifts follow the second-order formula. For strong strain it asserts the doublet g formula and the distribution p(G), where G is the effective g factor divided by g. Under load it asserts the cusp-shaped parallel line of relative width 3 ln2 (σ/q)² and the perpendicular relative standard deviation (√3/2)σ/q, together with their scaling between 40 and 80 MPa. The spectra weight each transition by its strength times the population difference, without a photon-energy factor. For a random strain of 2·10⁻⁵, the strongest 2 % bin without load, at whatever frequency it lies, reaches about 0.01 of the strain-free peak. At 40 MPa it reaches 0.72 in the isolated quartet. A clean crystal with random strain 10⁻⁷ keeps a peak of 0.90 without load. A six-state estimate shows that mixing with the Γ7 level limits the parallel narrowing beyond about 32 MPa.

## Verification by program

```python
"""Boron acceptor resonance in silicon: random strain and uniaxial load.

Result under test.  The J=3/2 quartet obeys
    H = Z J_b + sum_i q_i Gamma_i,   Z = g muB B,
with five anticommuting quadrupole matrices Gamma_i.  Strain alone gives two
Kramers doublets at +-|q|.  With n = q/|q| a doublet (s=+1 upper, -1 lower) has
    (g_eff/g)^2 = G^2 = (1+2 s n0)^2 + 3 n1^2,
n0: part of n along the field axis, n1: part changing m by one unit.
Equal random widths of all five q_i: p(G)=G^2/2 (G<1), G(3-G)/4 (1<G<3).
A load q >> sigma, Z (sigma: random strain energy per component) leaves
    field parallel:      full width 3 ln2 (sigma/q)^2, cusp-shaped,
    field perpendicular: relative std (sqrt3/2) sigma/q, Gaussian.
Energies are hole energies in micro-eV unless a name says otherwise.
"""
import numpy as np
from scipy.constants import h, e, k, physical_constants

rng = np.random.default_rng(7)
N = 30000


def spin(j):
    m = np.arange(j, -j - 1, -1)
    up = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m).astype(complex)]


Jx, Jy, Jz = J = spin(1.5)
one = np.eye(4)


def sym(a, b):
    return (a @ b + b @ a) / np.sqrt(3)


# order: z^2, x^2-y^2, yz, xz, xy
Gam = np.array([Jz @ Jz - 1.25 * one, (Jx @ Jx - Jy @ Jy) / np.sqrt(3),
                sym(Jy, Jz), sym(Jx, Jz), sym(Jx, Jy)])


def strain_h(q):
    return np.tensordot(q, Gam, axes=(-1, 0))


def iqr(x):
    return np.subtract(*np.percentile(x, [75, 25]))


def ks_distance(x, cdf):
    x = np.sort(x)
    c = cdf(x)
    i = np.arange(len(x))
    return max(np.max(c - i / len(x)), np.max((i + 1) / len(x) - c))


# rough material values and chosen model parameters
g = 1.1                      # rough g factor of the quartet
b_def, d_def = -1.4, -3.7    # rough acceptor deformation potentials, eV
c11, c12 = 166e3, 64e3       # rough elastic constants, MPa
gap7 = 23.0                  # rough distance to the Gamma7 level, meV
g_cubic = -0.03              # rough cubic Zeeman coefficient
freq, temp = 9.5e9, 2.0
eps_ord, eps_clean = 2e-5, 1e-7
loads = [10, 20, 40, 80]     # MPa
muB = physical_constants['Bohr magneton in eV/T'][0] * 1e6
hv = h * freq / e * 1e6
kT = k * temp / e * 1e6
B0 = hv / (g * muB) * 1e3    # mT
sigma = abs(b_def) * eps_ord * 1e6
sig_clean = abs(b_def) * eps_clean * 1e6


def load_energy(mpa):
    return abs(b_def) * mpa / (c11 - c12) * 1e6


# --- test: strain splitting from the J-operator form, linear in strain
for _ in range(5):
    t = rng.normal(size=(3, 3))
    t = (t + t.T) / 2
    H = sum(b_def * t[i, i] * (J[i] @ J[i] - 1.25 * one) for i in range(3))
    r2 = 0
    for i, j in [(0, 1), (1, 2), (0, 2)]:
        H = H + d_def / np.sqrt(3) * t[i, j] * (J[i] @ J[j] + J[j] @ J[i])
        r2 += b_def**2 / 2 * (t[i, i] - t[j, j])**2 + d_def**2 * t[i, j]**2
    r = np.sqrt(r2)
    assert np.allclose(np.linalg.eigvalsh(H), [-r, -r, r, r], atol=1e-10)

# --- test: weak random strain, second-order shift with and without load
for load, hi, lo in [(0.0, 2, 1), (0.7, 2, 0), (3.0, 1, 0)]:
    for _ in range(4):
        q = 1e-4 * rng.normal(size=5)
        q1, q2 = q[2]**2 + q[3]**2, q[1]**2 + q[4]**2
        E = np.linalg.eigvalsh(Jz + load * Gam[0] + strain_h(q))
        shift = 2 * q1 / (4 * load**2 - 1) - q2 / (load**2 - 1)
        assert abs(E[hi] - E[lo] - 1 - shift) < 0.01 * (q1 + q2)
        if load == 0:
            assert abs(E[3] - E[2] - 1 - 2 * q[0]) < 1e-6
            assert abs(E[1] - E[0] - 1 + 2 * q[0]) < 1e-6

# --- test: doublet g factor and its distribution, strain >> Zeeman
n = rng.normal(size=(N, 5))
n /= np.linalg.norm(n, axis=1)[:, None]
weak = 1e-3
E = np.linalg.eigvalsh(strain_h(n) + weak * Jz)
for s, gap in [(-1, E[:, 1] - E[:, 0]), (1, E[:, 3] - E[:, 2])]:
    G = np.sqrt((1 + 2 * s * n[:, 0])**2 + 3 * (n[:, 2]**2 + n[:, 3]**2))
    assert np.max(np.abs(gap / weak - G)) < 1e-4


def cdf_G(x):
    x = np.clip(x, 0, 3)
    return np.where(x < 1, x**3 / 6, (1.5 * x**2 - x**3 / 3) / 4 - 0.125)


ks_strong = ks_distance((E[:, 1] - E[:, 0]) / weak, cdf_G)
assert ks_strong < 0.012     # sampling error of N draws

# zero-load line on the field axis, B = B0/G
x = np.linspace(1 / 3, 5, 200001)
G = 1 / x
P = G**2 * np.where(G < 1, G**2 / 2, G * (3 - G) / 4)
above = x[P > P.max() / 2]
peak_B0, fwhm_B0 = x[np.argmax(P)] * B0, (above[-1] - above[0]) * B0


def lower_gap(load, scale, field_op, zeeman):
    q = rng.normal(size=(N, 5)) * scale
    q[:, 0] += load
    E = np.linalg.eigvalsh(strain_h(q) + zeeman * field_op)
    return (E[:, 1] - E[:, 0]) / hv


# --- loaded lines: exact diagonalization against the closed widths
iqr_cusp = np.log(4 / 3) - 2 * np.log(3 / 8)   # quartile range of the cusp
rows, par_iqr, perp_sd = [], [], []
for mpa in loads:
    q = load_energy(mpa)
    s2 = (sigma / q)**2
    par = lower_gap(q, sigma, Jz, hv)
    perp = lower_gap(q, sigma, Jx, hv / 2)
    par_iqr.append(iqr(par))
    perp_sd.append(iqr(perp) / 1.34898)
    rows.append([mpa, 2 * q, 3 * np.log(2) * s2 * B0,
                 par_iqr[-1] / (iqr_cusp * s2),
                 np.sqrt(8 * np.log(2)) * np.sqrt(3) / 2 * sigma / q * B0 / 2,
                 perp_sd[-1] / (np.sqrt(3) / 2 * sigma / q)])
assert abs(rows[-1][3] - 1) < 0.05 and abs(rows[-1][5] - 1) < 0.03
assert abs(par_iqr[2] / par_iqr[3] - 4) < 0.3
assert abs(perp_sd[2] / perp_sd[3] - 2) < 0.08


def cdf_cusp(y):             # y = (G-1)/(sigma/q)^2
    return np.where(y < 0, 2 / 3 * np.exp(np.minimum(y, 0) / 2),
                    1 - np.exp(-np.maximum(y, 0)) / 3)


ks_cusp = ks_distance((par - 1) / s2, cdf_cusp)
assert ks_cusp < 0.025


# --- spectra at fixed field B0 along the load, drive along x
# weight: transition strength times population difference, without a
# photon-energy factor; peak: strongest bin, at whatever frequency it lies
def spectrum_peak(load, scale):
    q = rng.normal(size=(N, 5)) * scale
    q[:, 0] += load
    E, V = np.linalg.eigh(strain_h(q) + hv * Jz)
    pop = np.exp(-(E - E[:, :1]) / kT)
    pop /= pop.sum(axis=1)[:, None]
    M = np.abs(np.swapaxes(V.conj(), 1, 2) @ Jx @ V)**2
    edges = 0.21 + 0.02 * np.arange(241)   # bins of 2 % of the frequency
    hist = np.zeros(240)
    for i in range(4):
        for f in range(i + 1, 4):
            w = M[:, f, i] * (pop[:, i] - pop[:, f])
            hist += np.histogram((E[:, f] - E[:, i]) / hv, edges, weights=w)[0]
    return hist.max() / N


perfect = spectrum_peak(0, 0.0)
pk_clean = spectrum_peak(0, sig_clean) / perfect
pk_zero = spectrum_peak(0, sigma) / perfect
pk_load = [spectrum_peak(load_energy(m), sigma) / perfect for m in loads]
assert pk_clean > 0.5 and pk_zero < 0.1 and pk_load[2] > 5 * pk_zero

# --- neglected effects
ratio = abs(d_def / b_def) / np.sqrt(3)    # isotropic random strain tensor
aniso = sigma * np.array([1, 1, ratio, ratio, ratio])
q40 = load_energy(40)
par_aniso = iqr(lower_gap(q40, aniso, Jz, hv)) / par_iqr[2]
pk_aniso = spectrum_peak(0, aniso) / perfect

# six states, L=1 with spin 1/2: Gamma7 mixing makes g depend on strain
L = [np.kron(a, np.eye(2)) for a in spin(1)]
S = [np.kron(np.eye(3), a) for a in spin(0.5)]
Jsq = sum((a + b) @ (a + b) for a, b in zip(L, S))
P7 = (3.75 * np.eye(6) - Jsq) / 3
gL = (3 * g - 2) / 2


def g_parallel(q_mev):
    z = 1e-3
    H = gap7 * P7 + 3 * q_mev * (L[2] @ L[2] - 2 / 3 * np.eye(6))
    E = np.linalg.eigvalsh(H + z * (gL * L[2] + 2 * S[2]))
    return (E[1] - E[0]) / z


assert abs(g_parallel(0.05) - g) < 0.02
floor = []
for mpa in loads:
    qm = load_energy(mpa) / 1e3
    slope = (g_parallel(qm + 0.02) - g_parallel(qm - 0.02)) / 0.04
    floor.append(np.sqrt(8 * np.log(2)) * sigma / 1e3
                 * abs(slope) / g_parallel(qm) * B0)
par_w = [r[2] for r in rows]
cross = np.exp(np.interp(0, np.log(np.array(floor) / par_w), np.log(loads)))
assert floor[0] < par_w[0] and floor[-1] > par_w[-1]
T2_equal = 1 / (np.pi * par_w[2] / B0 * freq)

print(f"g factor (rough): {g}; Gamma7 gap (rough): {gap7} meV")
print(f"deformation potentials b, d (rough): {b_def}, {d_def} eV")
print(f"elastic constants c11, c12 (rough): {c11/1e3:.0f}, {c12/1e3:.0f} GPa")
print(f"frequency: {freq/1e9} GHz; photon energy: {hv:.2f} ueV")
print(f"temperature: {temp} K; kT: {kT:.1f} ueV")
print(f"field B0 of the strain-free line: {B0:.1f} mT")
print(f"random strain, ordinary / clean: {eps_ord:.0e} / {eps_clean:.0e}")
print(f"sigma, ordinary / clean: {sigma:.1f} / {sig_clean:.2f} ueV")
print(f"rms random splitting, ordinary: {2*np.sqrt(5)*sigma:.1f} ueV")
print(f"rms random splitting, clean: {2*np.sqrt(5)*sig_clean:.2f} ueV")
print(f"max CDF gap, exact vs p(G), strong strain: {ks_strong:.4f}")
print(f"max CDF gap, exact vs cusp line, 80 MPa: {ks_cusp:.4f}")
print(f"zero load, strong-strain line: peak at {peak_B0:.0f} mT")
print(f"zero load, strong-strain line: full width {fwhm_B0:.0f} mT")
for r in rows:
    print(f"load {r[0]} MPa: doublet splitting {r[1]:.0f} ueV")
    print(f"  parallel width {r[2]:.2f} mT, exact/formula {r[3]:.3f}")
    print(f"  perpendicular width {r[4]:.1f} mT, exact/formula {r[5]:.3f}")
print("peak spectral weight relative to a strain-free crystal (2 % bins):")
print(f"  clean, no load: {pk_clean:.3f}")
print(f"  ordinary, no load: {pk_zero:.4f}")
for m, p in zip(loads, pk_load):
    print(f"  ordinary, {m} MPa: {p:.3f}")
print("further effects and comparisons:")
print(f"  trigonal/tetragonal random energy ratio: {ratio:.2f}")
print(f"  its factor on the parallel width, 40 MPa: {par_aniso:.2f}")
print(f"  zero-load peak with that ratio: {pk_aniso:.4f}")
print(f"  cubic Zeeman shift of parallel g (sign uncertain): {25*g_cubic/g:.2f} %")
print(f"  six-state parallel g at 40 MPa: {g_parallel(q40/1e3):.3f}")
for m, f in zip(loads, floor):
    print(f"  Gamma7 mixing width at {m} MPa: {f:.2f} mT")
print(f"  load where it equals the parallel width: {cross:.0f} MPa")
print(f"  upper/lower doublet population, 10 MPa, no random strain: "
      f"{np.exp(-2*load_energy(10)/kT):.3f}")
print(f"  upper/lower doublet population, 40 MPa, no random strain: {np.exp(-2*q40/kT):.1e}")
print(f"  T2 whose width equals the 40 MPa one: {T2_equal*1e9:.1f} ns")
print("verified")
```

Printed output:

```
g factor (rough): 1.1; Gamma7 gap (rough): 23.0 meV
deformation potentials b, d (rough): -1.4, -3.7 eV
elastic constants c11, c12 (rough): 166, 64 GPa
frequency: 9.5 GHz; photon energy: 39.29 ueV
temperature: 2.0 K; kT: 172.3 ueV
field B0 of the strain-free line: 617.0 mT
random strain, ordinary / clean: 2e-05 / 1e-07
sigma, ordinary / clean: 28.0 / 0.14 ueV
rms random splitting, ordinary: 125.2 ueV
rms random splitting, clean: 0.63 ueV
max CDF gap, exact vs p(G), strong strain: 0.0061
max CDF gap, exact vs cusp line, 80 MPa: 0.0052
zero load, strong-strain line: peak at 274 mT
zero load, strong-strain line: full width 227 mT
load 10 MPa: doublet splitting 275 ueV
  parallel width 53.40 mT, exact/formula 0.924
  perpendicular width 128.4 mT, exact/formula 0.913
load 20 MPa: doublet splitting 549 ueV
  parallel width 13.35 mT, exact/formula 0.988
  perpendicular width 64.2 mT, exact/formula 0.978
load 40 MPa: doublet splitting 1098 ueV
  parallel width 3.34 mT, exact/formula 1.000
  perpendicular width 32.1 mT, exact/formula 0.999
load 80 MPa: doublet splitting 2196 ueV
  parallel width 0.83 mT, exact/formula 0.996
  perpendicular width 16.0 mT, exact/formula 1.002
peak spectral weight relative to a strain-free crystal (2 % bins):
  clean, no load: 0.905
  ordinary, no load: 0.0111
  ordinary, 10 MPa: 0.102
  ordinary, 20 MPa: 0.358
  ordinary, 40 MPa: 0.723
  ordinary, 80 MPa: 0.807
further effects and comparisons:
  trigonal/tetragonal random energy ratio: 1.53
  its factor on the parallel width, 40 MPa: 1.72
  zero-load peak with that ratio: 0.0109
  cubic Zeeman shift of parallel g (sign uncertain): -0.68 %
  six-state parallel g at 40 MPa: 1.183
  Gamma7 mixing width at 10 MPa: 5.58 mT
  Gamma7 mixing width at 20 MPa: 5.37 mT
  Gamma7 mixing width at 40 MPa: 4.98 mT
  Gamma7 mixing width at 80 MPa: 4.29 mT
  load where it equals the parallel width: 32 MPa
  upper/lower doublet population, 10 MPa, no random strain: 0.203
  upper/lower doublet population, 40 MPa, no random strain: 1.7e-03
  T2 whose width equals the 40 MPa one: 6.2 ns
verified
```
